# Inward shift of a disc's half-height contour under Gaussian blur: a numerical check

```python
# Result under test: a uniform disc of radius r, blurred by a normalised 2D
# Gaussian of per-axis standard deviation s, has its half-height contour at
#   R_half = r - s^2/(2 r) - 5 s^4/(24 r^3) + O(s^6/r^5).
# Symbols: R distance from disc centre; I(R) blurred disc of unit height;
# eps = s/r; inward shift = r - R_half. Lengths in the example are in nm.
import numpy as np
import sympy as sp
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import i0e, i1e, ndtr


def blurred(R, r, s, profile=None):
    """Radial quadrature of the Gaussian blur of a disc (or radial profile)."""
    def integrand(rho):
        height = 1.0 if profile is None else profile(rho)
        return (height * rho / s**2 * np.exp(-(rho - R)**2 / (2 * s**2))
                * i0e(rho * R / s**2))
    low, high = max(0.0, R - 12 * s), min(r, R + 12 * s)
    return quad(integrand, low, high, epsabs=1e-12, epsrel=1e-11, limit=200)[0]


def inward_shift(r, s, level=0.5, signal=None):
    """r minus the radius at which the signal crosses the level."""
    if signal is None:
        def signal(R):
            return blurred(R, r, s)
    root = brentq(lambda R: signal(R) - level, max(0.0, r - 4 * s),
                  r + 4 * s, xtol=1e-12, rtol=1e-14)
    return r - root


def elliptical_shift(r, s_normal, s_tangent):
    """Inward shift at a contour point on a principal axis of the beam."""
    def signal(R):
        def integrand(y):
            half_chord = np.sqrt(r * r - y * y)
            weight = np.exp(-y * y / (2 * s_tangent**2))
            inside = (ndtr((half_chord - R) / s_normal)
                      - ndtr((-half_chord - R) / s_normal))
            return weight * inside / (s_tangent * np.sqrt(2 * np.pi))
        top = min(r, 10 * s_tangent)
        return 2 * quad(integrand, 0, top, epsabs=1e-12, epsrel=1e-11,
                        limit=200)[0]
    return inward_shift(r, s_normal, signal=signal)


# --- Radial integral against a direct two-dimensional sum ---
r_t, s_t = 10.0, 1.0
R_t = r_t - inward_shift(r_t, s_t)
step = 0.01
axis = np.arange(-6 + step / 2, 6, step)
dx, dy = np.meshgrid(axis, axis)
kernel = np.exp(-(dx**2 + dy**2) / 2) * step**2 / (2 * np.pi)


def plane_sum(R):
    px, py = R * np.cos(0.5), R * np.sin(0.5)
    return kernel[(px + dx)**2 + (py + dy)**2 < r_t**2].sum()


sum_contour, sum_edge = plane_sum(R_t), plane_sum(r_t)
# lattice error at the sharp edge is below 1e-3; the effect itself is 2e-2
assert abs(sum_contour - 0.5) < 1e-3
assert abs(sum_edge - blurred(r_t, r_t, s_t)) < 1e-3

# --- Derivatives, central value, existence of a half-height contour ---
h = 1e-3
for r_d, R_d in [(10.0, 9.3), (3.0, 2.0), (2.0, 3.1)]:
    bell = r_d * np.exp(-(r_d - R_d)**2 / 2)
    slope_R = (blurred(R_d + h, r_d, 1) - blurred(R_d - h, r_d, 1)) / (2 * h)
    slope_r = (blurred(R_d, r_d + h, 1) - blurred(R_d, r_d - h, 1)) / (2 * h)
    assert abs(slope_R + bell * i1e(r_d * R_d)) < 1e-6
    assert abs(slope_r - bell * i0e(r_d * R_d)) < 1e-6
    assert abs(blurred(r_d, r_d, 1) - (1 - i0e(r_d**2)) / 2) < 1e-10
    assert abs(blurred(0, r_d, 1) - (1 - np.exp(-r_d**2 / 2))) < 1e-10
critical = np.sqrt(2 * np.log(2))
assert blurred(0, 0.99 * critical, 1) < 0.5 < blurred(0, 1.01 * critical, 1)

# --- Inequalities that control the expansion ---
q = np.linspace(0, 1, 2001)
gap = 1 - np.sqrt(1 - q) - q / 2
assert np.all(gap >= -1e-14) and np.all(gap <= q**2 / 2 + 1e-14)
z = np.linspace(-12, 12, 4801)
taylor_gap = np.abs(ndtr(z) - 0.5 - z / np.sqrt(2 * np.pi))
assert np.all(taylor_gap <= np.abs(z)**3 / (6 * np.sqrt(2 * np.pi)) + 1e-14)

# --- Coefficients from symbolic Gaussian moments ---
e, a, c, Y = sp.symbols('e a c Y', real=True)
arg = a * e + c * e**3 - (e * Y**2 / 2 + e**3 * Y**4 / 8)
poly = sp.Poly(sp.expand(arg - arg**3 / 6), Y)
density = sp.exp(-Y**2 / 2) / sp.sqrt(2 * sp.pi)
mean = 0
for (power,), coefficient in poly.terms():
    if power <= 6:  # higher powers of Y carry e^5 or more
        moment = sp.integrate(Y**power * density, (Y, -sp.oo, sp.oo))
        mean += coefficient * moment
mean = sp.expand(mean)
a_value = sp.solve(mean.coeff(e, 1), a)[0]
c_value = sp.solve(mean.coeff(e, 3).subs(a, a_value), c)[0]

# --- Expansion against the numerically located contour ---
table = []
for eps in (0.05, 0.1, 0.2, 0.4):
    found = inward_shift(1 / eps, 1.0)
    lead = eps / 2
    table.append((eps, found, lead, lead + 5 * eps**3 / 24))
cubic = (table[0][1] - table[0][2]) / table[0][0]**3
assert abs(table[0][1] / table[0][2] - 1) < 2e-3
assert abs(cubic - float(c_value)) < 5e-3   # next term is of order eps^2
assert abs(float(a_value) - table[0][1] / table[0][0]) < 1e-3

# --- Only the tangential width matters at leading order ---
wide_tangent = elliptical_shift(200.0, 1.0, 3.0)
wide_normal = elliptical_shift(200.0, 3.0, 1.0)
assert abs(wide_tangent / (3.0**2 / 400) - 1) < 0.01
assert abs(wide_normal / (1.0**2 / 400) - 1) < 0.01
assert abs(elliptical_shift(10.0, 1.0, 1.0) - inward_shift(10.0, 1.0)) < 1e-8

# --- Worked example: flat dot in a top-view electron image, nm ---
r, s = 20.0, 2.0
shift = inward_shift(r, s)
leading = s**2 / (2 * r)
second = 5 * s**4 / (24 * r**3)
newton = leading * i0e(r**2 / s**2) / i1e(r**2 / s**2)
assert abs(shift - leading - second) < 1e-4
assert abs(newton / shift - 1) < 2e-3

# Bright rim from topography: extra signal decaying inward from the edge
rim_height, rim_length = 0.5, 3.0


def rim_shift(radius):
    def profile(rho):
        return 1 + rim_height * np.exp(-(radius - rho) / rim_length)
    return inward_shift(radius, s,
                        signal=lambda R: blurred(R, radius, s, profile))


rim_disc, rim_straight = rim_shift(r), rim_shift(2e5)

# Broad backscatter tail: second Gaussian in the beam response
tail_weight, tail_s = 0.1, 10.0


def tail_shift(radius):
    return inward_shift(radius, s, signal=lambda R: (
        (1 - tail_weight) * blurred(R, radius, s)
        + tail_weight * blurred(R, radius, tail_s)))


def tail_formula(radius):
    top = (1 - tail_weight) * s + tail_weight * tail_s
    bottom = (1 - tail_weight) / s + tail_weight / tail_s
    return top / bottom / (2 * radius)


assert abs(tail_shift(400.0) / tail_formula(400.0) - 1) < 0.01
tail_disc = tail_shift(r)

# Threshold set one per cent of the step too high
level_error = 0.01
level_extra = inward_shift(r, s, level=0.5 + level_error) - shift
level_formula = s * np.sqrt(2 * np.pi) * level_error
assert abs(level_extra / level_formula - 1) < 0.03

# Astigmatic beam: widths 2.1 nm along x and 1.9 nm along y
s_x, s_y = 2.1, 1.9
shift_x = elliptical_shift(r, s_x, s_y)
shift_y = elliptical_shift(r, s_y, s_x)

# Counting noise: Cramer-Rao bound on r, all other parameters known
counts, background = 50.0, 1.0


def information(R):
    response = r / s**2 * np.exp(-(r - R)**2 / (2 * s**2)) * i0e(r * R / s**2)
    return (2 * np.pi * R * counts * response**2
            / (blurred(R, r, s) + background))


noise = 1 / np.sqrt(quad(information, r - 8 * s, r + 8 * s, epsrel=1e-7)[0])

print("GENERAL TESTS (lengths in units of s unless stated)")
print(f"2D sum at found contour, r=10 s: {sum_contour:.4f} (dimensionless)")
print(f"2D sum at true edge, r=10 s: {sum_edge:.4f} (dimensionless)")
print(f"smallest r with a half-height contour: {critical:.4f} s")
print(f"symbolic coefficients of eps, eps^3: {a_value}, {c_value}")
print(f"eps^3 coefficient from contour at eps=0.05: {cubic:.5f}")
print("s/r, inward shift: numerical, leading, two terms (units of s)")
for eps, found, lead, two in table:
    print(f"  {eps:.2f}  {found:.6f}  {lead:.6f}  {two:.6f}")
print("elliptical beam, r=200; widths normal, tangential; shift (same unit)")
print(f"  1, 3: numerical {wide_tangent:.6f}, formula {9 / 400:.6f}")
print(f"  3, 1: numerical {wide_normal:.6f}, formula {1 / 400:.6f}")
print("WORKED EXAMPLE")
print(f"disc radius r: {r:.1f} nm; blur s: {s:.1f} nm; s/r: {s / r:.2f}")
print(f"beam FWHM: {2 * np.sqrt(2 * np.log(2)) * s:.3f} nm")
print(f"leading inward shift s^2/(2r): {leading:.5f} nm")
print(f"second term 5s^4/(24r^3): {second:.6f} nm")
print(f"numerical inward shift: {shift:.6f} nm")
print(f"one Newton step from true edge: {newton:.6f} nm")
print(f"half-height radius: {r - shift:.5f} nm")
print(f"diameter bias: {-2 * shift:.5f} nm = {-20 * shift:.4f} angstrom")
print(f"blurred height at true edge: {blurred(r, r, s):.6f}")
print(f"missing height at centre: {np.exp(-r**2 / (2 * s**2)):.2e}")
print(f"smallest radius with a contour: {critical * s:.3f} nm")
print("NEGLECTED EFFECTS (positive shift = inward)")
print(f"rim height {rim_height:.2f} of step, decay length {rim_length:.1f} nm")
print(f"  shift with rim, disc: {rim_disc:.4f} nm")
print(f"  shift with rim, straight edge: {rim_straight:.4f} nm")
print(f"  curvature part with rim: {rim_disc - rim_straight:.4f} nm")
print(f"tail weight {tail_weight:.2f}, tail deviation {tail_s:.1f} nm")
print(f"  shift with tail: {tail_disc:.4f} nm")
print(f"  leading formula with tail: {tail_formula(r):.4f} nm")
print(f"threshold error: {level_error:.2f} of step")
print(f"  extra shift: {level_extra:.4f} nm; formula {level_formula:.4f} nm")
print(f"astigmatic widths along x, y: {s_x:.1f}, {s_y:.1f} nm")
print(f"  shift at x axis: {shift_x:.4f} nm; at y axis: {shift_y:.4f} nm")
print(f"counts from disc step: {counts:.0f} per nm^2")
print(f"background counts: {counts * background:.0f} per nm^2")
print(f"  least standard error of radius, one dot: {noise:.4f} nm")
print("finished without a failed check")
```

Running it gives:

```
GENERAL TESTS (lengths in units of s unless stated)
2D sum at found contour, r=10 s: 0.5000 (dimensionless)
2D sum at true edge, r=10 s: 0.4800 (dimensionless)
smallest r with a half-height contour: 1.1774 s
symbolic coefficients of eps, eps^3: 1/2, 5/24
eps^3 coefficient from contour at eps=0.05: 0.20882
s/r, inward shift: numerical, leading, two terms (units of s)
  0.05  0.025026  0.025000  0.025026
  0.10  0.050210  0.050000  0.050208
  0.20  0.101733  0.100000  0.101667
  0.40  0.215906  0.200000  0.213333
elliptical beam, r=200; widths normal, tangential; shift (same unit)
  1, 3: numerical 0.022489, formula 0.022500
  3, 1: numerical 0.002500, formula 0.002500
WORKED EXAMPLE
disc radius r: 20.0 nm; blur s: 2.0 nm; s/r: 0.10
beam FWHM: 4.710 nm
leading inward shift s^2/(2r): 0.10000 nm
second term 5s^4/(24r^3): 0.000417 nm
numerical inward shift: 0.100421 nm
one Newton step from true edge: 0.100504 nm
half-height radius: 19.89958 nm
diameter bias: -0.20084 nm = -2.0084 angstrom
blurred height at true edge: 0.480028
missing height at centre: 1.93e-22
smallest radius with a contour: 2.355 nm
NEGLECTED EFFECTS (positive shift = inward)
rim height 0.50 of step, decay length 3.0 nm
  shift with rim, disc: -0.5401 nm
  shift with rim, straight edge: -0.6384 nm
  curvature part with rim: 0.0983 nm
tail weight 0.10, tail deviation 10.0 nm
  shift with tail: 0.1551 nm
  leading formula with tail: 0.1522 nm
threshold error: 0.01 of step
  extra shift: 0.0503 nm; formula 0.0501 nm
astigmatic widths along x, y: 2.1, 1.9 nm
  shift at x axis: 0.0906 nm; at y axis: 0.1107 nm
counts from disc step: 50 per nm^2
background counts: 50 per nm^2
  least standard error of radius, one dot: 0.0404 nm
finished without a failed check
```
